# Why Optimal Repeater Segments Have a Wire-Independent Delay in the Bakoglu Model: test program

```python
"""
Result under test: a long RC wire is cut into segments of length l, each driven
by a repeater h times the unit inverter. When l and h both minimize delay per
length, the delay of one segment is
    T* = 2 a R0 C0 [ (1+p) + sqrt(a (1+p)/b) ],   p = Cp/C0,
which does not contain the wire resistance r or capacitance c per length.
R0, C0, Cp: output resistance, input and output capacitance of unit inverter.
a, b: delay coefficients for lumped and distributed RC products.
With inductance m per length, a wire time m/r enters as well.
Units: kOhm, fF, ps, um, nH (kOhm*fF = ps, nH/kOhm = ps).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar

a, b = 0.7, 0.4


def model_terms(l, h, wire, dev):
    """Repeater self delay, wire self delay, and the two cross terms."""
    r, c = wire
    R0, C0, Cp = dev
    return np.array([a * R0 * (C0 + Cp), b * r * c * l**2,
                     a * R0 * c * l / h, a * r * l * h * C0])


def model_delay(l, h, wire, dev):
    return model_terms(l, h, wire, dev).sum()


def closed_form(wire, dev):
    r, c = wire
    R0, C0, Cp = dev
    p = Cp / C0
    length = np.sqrt(a * R0 * (C0 + Cp) / (b * r * c))
    size = np.sqrt(R0 * c / (r * C0))
    delay = 2 * a * R0 * C0 * (1 + p + np.sqrt(a * (1 + p) / b))
    return length, size, delay


def rc_modes(l, h, wire, dev, n=40):
    """Decay rates and weights: far-end voltage = 1 - sum(w exp(-rate t))."""
    r, c = wire
    R0, C0, Cp = dev
    g, cs = n / (r * l), c * l / n
    cap = np.full(n + 1, cs)
    cap[0] = cs / 2 + h * Cp
    cap[-1] = cs / 2 + h * C0
    main = np.full(n + 1, 2 * g)
    main[0] = g + h / R0
    main[-1] = g
    rate, vec = eigh_tridiagonal(main / cap, -g / np.sqrt(cap[:-1] * cap[1:]))
    weight = vec[-1] / np.sqrt(cap[-1]) * (vec.T @ np.sqrt(cap))
    return rate, weight


def crossing(rate, weight, level):
    return brentq(lambda t: 1 - weight @ np.exp(-rate * t) - level,
                  0, 50 / rate.min(), xtol=1e-13, rtol=1e-14)


def ladder_delay(l, h, wire, dev):
    return crossing(*rc_modes(l, h, wire, dev), 0.5)


def rlc_delay(l, h, wire, dev, induct, n=30):
    """First 50 percent crossing of a ladder with series inductance."""
    r, c = wire
    R0, C0, Cp = dev
    res, cs, ind = r * l / n, c * l / n, induct * l / n
    cap = np.full(n + 1, cs)
    cap[0] = cs / 2 + h * Cp
    cap[-1] = cs / 2 + h * C0
    A = np.zeros((2 * n + 1, 2 * n + 1))
    A[0, 0] = -h / (R0 * cap[0])
    for k in range(n):
        j = n + 1 + k
        A[k, j] -= 1 / cap[k]
        A[k + 1, j] += 1 / cap[k + 1]
        A[j, k], A[j, k + 1], A[j, j] = 1 / ind, -1 / ind, -res / ind
    lam, V = np.linalg.eig(A)
    start = np.concatenate([-np.ones(n + 1), np.zeros(n)])
    amp = V[n] * np.linalg.solve(V, start.astype(complex))

    def volt(t):
        return 1 + (np.exp(np.multiply.outer(t, lam)) @ amp).real

    times = np.linspace(0, 5 * model_delay(l, h, wire, dev), 500)
    above = volt(times) >= 0.5
    assert above.any()
    i = int(np.argmax(above))
    return brentq(lambda t: volt(t) - 0.5, times[i - 1], times[i], xtol=1e-12)


def optimize(delay, wire, dev, factor=1.3, xtol=1e-6, ftol=1e-11):
    """Minimize delay per length over l and h; return l, h, segment delay."""
    l0, h0, t0 = closed_form(wire, dev)

    def cost(q):
        l, h = l0 * np.exp(q[0]), h0 * np.exp(q[1])
        return delay(l, h, wire, dev) / l * l0 / t0

    s = np.log(factor)
    simplex = np.array([[s, -s], [s + 0.2, -s], [s, -s + 0.2]])
    out = minimize(cost, simplex[0], method="Nelder-Mead",
                   options=dict(initial_simplex=simplex, xatol=xtol,
                                fatol=ftol, maxiter=500))
    assert out.success
    l, h = l0 * np.exp(out.x[0]), h0 * np.exp(out.x[1])
    return l, h, delay(l, h, wire, dev)


def wire_resistance(rho_uohm_cm, width_nm, thick_nm):
    """Resistance per length in kOhm/um."""
    return rho_uohm_cm * 1e-8 / (width_nm * thick_nm * 1e-18) * 1e-9


def wire_inductance(c):
    """External inductance in nH/um, uniform dielectric; no field in metal."""
    return eps_r / (const.c**2 * c * 1e-9) * 1e3


# Example: rough values for an advanced logic process and two copper wires
dev = (15.0, 0.10, 0.10)
R0, C0, Cp = dev
eps_r = 3.0
names = ["dense", "wide"]
width = np.array([40.0, 400.0])        # nm
thick = np.array([80.0, 800.0])        # nm
rho = np.array([4.0, 2.2])             # microohm cm
cap_len = np.array([0.20, 0.25])       # fF/um
r_len = wire_resistance(rho, width, thick)
wires = list(zip(r_len, cap_len))
induct = wire_inductance(cap_len)

# Closed forms against direct minimization, several wires and transistors
for w in wires + [(0.003, 0.12), (0.0005, 0.4)]:
    for d in [dev, (30.0, 0.10, 0.10), (8.0, 0.2, 0.05), (10.0, 0.1, 0.0)]:
        found = optimize(model_delay, w, d)
        assert np.allclose(found, closed_form(w, d), rtol=1e-4)
        terms = model_terms(found[0], found[1], w, d)
        assert abs(terms[0] / terms[1] - 1) < 1e-3
        assert abs(terms[2] / terms[3] - 1) < 1e-3
        speed = 2 * np.sqrt(d[0] * d[1] * w[0] * w[1]) * (
            a + np.sqrt(a * b * (1 + d[2] / d[1])))
        assert abs(found[2] / found[0] / speed - 1) < 1e-6

# Bare distributed line: coefficient from the ladder and from leading mode
bare = ladder_delay(1.0, 1.0, (1.0, 1.0), (1e-6, 0.0, 0.0))
bare_mode = 4 / np.pi**2 * np.log(8 / np.pi)
assert abs(bare - bare_mode) < 1e-3

# Distributed line without the coefficients a and b
ladder = [optimize(ladder_delay, w, dev, f) for w, f in zip(wires, (1.3, 0.8))]
assert abs(ladder[0][2] / ladder[1][2] - 1) < 1e-3
assert abs(ladder[0][0] / ladder[1][0] - 1) > 0.5
slow_dev = optimize(ladder_delay, wires[0], (2 * R0, C0, Cp))
assert abs(slow_dev[2] / ladder[0][2] - 2) < 2e-3
best = [closed_form(w, dev) for w in wires]
assert abs(ladder[0][2] / best[0][2] - 1) < 0.15

# Repeater size frozen at the dense-wire value, only l optimized
h_fix = best[0][1]
fixed = []
for w, o in zip(wires, best):
    q = minimize_scalar(lambda s: model_delay(np.exp(s), h_fix, w, dev)
                        / np.exp(s), bounds=(np.log(o[0] / 20),
                        np.log(o[0] * 20)), method="bounded",
                        options=dict(xatol=1e-8)).x
    fixed.append(model_delay(np.exp(q), h_fix, w, dev))
assert abs(fixed[0] / best[0][2] - 1) < 1e-3 and fixed[1] > 2 * best[1][2]


# Inductance: wire time m/r enters, and only that combination
def with_inductance(m, n=30):
    return lambda l, h, w, d: rlc_delay(l, h, w, d, m, n)


rlc = [optimize(with_inductance(m), w, dev, 1.1, 1e-5, 1e-9)
       for m, w in zip(induct, wires)]
twin_wire = (3 * wires[1][0], 0.6 * wires[1][1])
twin = optimize(with_inductance(3 * induct[1]), twin_wire, dev, 1.1, 1e-5, 1e-9)
assert abs(twin[2] / rlc[1][2] - 1) < 2e-3
assert abs(rlc[0][2] / ladder[0][2] - 1) < 0.02

# Thick wire with m/r several times R0*C0: segment delay must grow
thick_w, thick_t, thick_rho, thick_c = 900.0, 1800.0, 2.2, 0.25
thick_wire = (wire_resistance(thick_rho, thick_w, thick_t), thick_c)
thick_m = wire_inductance(thick_c)
strong = [optimize(with_inductance(thick_m, n), thick_wire, dev,
                   1.1, 1e-5, 1e-9) for n in (30, 45)]
assert thick_m / thick_wire[0] > 4 * R0 * C0
assert min(s[2] for s in strong) > 1.2 * ladder[1][2]

# Wide wire with inductance added but the repeater design unchanged
wide_same = rlc_delay(best[1][0], best[1][1], wires[1], dev, induct[1])
wide_rc = ladder_delay(best[1][0], best[1][1], wires[1], dev)

# Finite input ramp, as long as the segment's output edge for a step input
l_d, h_d, t_d = best[0]
rate, weight = rc_modes(l_d, h_d, wires[0], dev)
step50 = crossing(rate, weight, 0.5)
edge = crossing(rate, weight, 0.9) - crossing(rate, weight, 0.1)
ramp = edge / 0.8


def area(t):
    return t - np.sum(weight / rate * (1 - np.exp(-rate * t)))


t_mid = brentq(lambda t: (area(t) - area(max(t - ramp, 0.0))) / ramp - 0.5,
               0, ramp + 50 / rate.min())
ramp_delay = t_mid - ramp / 2
assert ramp_delay <= np.sum(weight / rate) * (1 + 1e-6)

# Other neglected effects, dense design frozen
coupling, heating, slope, via = 0.6, 80.0, 0.0066, 0.05
r_d, c_d = wires[0]
cross = model_delay(l_d, h_d, (r_d, c_d * (1 + coupling)), dev)
hot = model_delay(l_d, h_d, (r_d * (1 + slope * heating / rho[0]), c_d), dev)
via_add = a * via * (c_d * l_d + 2 * h_d * C0)
freq = 0.35 / (edge * 1e-12)
skin = np.sqrt(rho[1] * 1e-8 / (np.pi * freq * const.mu_0)) * 1e9

print(f"unit inverter: R0 = {R0:.1f} kOhm, C0 = {C0:.2f} fF, Cp = {Cp:.2f} fF")
print(f"R0*C0 = {R0*C0:.2f} ps; p = {Cp/C0:.2f}; a = {a}, b = {b}")
print(f"ln 2 = {np.log(2):.4f}; bare line: ladder {bare:.4f}, "
      f"leading mode {bare_mode:.4f}")
fo4 = a * R0 * (Cp + 4 * C0)
print(f"inverter driving four copies: {fo4:.2f} ps")
total_len = 2000.0
for i, name in enumerate(names):
    w = wires[i]
    l, h, t = best[i]
    terms = model_terms(l, h, w, dev)
    print(f"[{name}] {width[i]:.0f} x {thick[i]:.0f} nm, "
          f"resistivity {rho[i]:.1f} microohm cm")
    print(f"  r = {w[0]*1e3:.4f} Ohm/um, c = {w[1]:.2f} fF/um")
    print(f"  optimum l = {l:.1f} um, h = {h:.1f}")
    print(f"  R0/h = {R0/h*1e3:.1f} Ohm, h*C0 = {h*C0:.2f} fF")
    print(f"  r*l = {w[0]*l*1e3:.1f} Ohm, c*l = {w[1]*l:.2f} fF")
    print(f"  x = h*r*l = {h*w[0]*l:.2f} kOhm, y = c*l/h = {w[1]*l/h:.4f} fF")
    print(f"  repeater self {terms[0]:.3f} ps, wire self {terms[1]:.3f} ps")
    print(f"  cross terms {terms[2]:.3f} ps and {terms[3]:.3f} ps")
    print(f"  segment delay T* = {t:.3f} ps; per length {t/l*1e3:.1f} ps/mm")
    counts = np.arange(1, 200)
    totals = [k * model_delay(total_len / k, h, w, dev) for k in counts]
    k = int(counts[np.argmin(totals)])
    print(f"  2 mm line: ideal count {total_len/l:.2f}, whole count {k}")
    print(f"  2 mm line: total {min(totals):.1f} ps, "
          f"per segment {min(totals)/k:.3f} ps")
    print(f"  2 mm line, one driver of size h: "
          f"{model_delay(total_len, h, w, dev):.1f} ps")
    print(f"  RC ladder optimum: l = {ladder[i][0]:.1f} um, "
          f"h = {ladder[i][1]:.1f}, T = {ladder[i][2]:.3f} ps")
    print(f"  size fixed at {h_fix:.1f}: segment delay {fixed[i]:.2f} ps")
    print(f"  external inductance m = {induct[i]*1e3:.4f} pH/um, "
          f"m/r = {induct[i]/w[0]:.4f} ps")
    print(f"  RLC ladder optimum: l = {rlc[i][0]:.1f} um, "
          f"h = {rlc[i][1]:.1f}, T = {rlc[i][2]:.3f} ps")
print(f"T* / four-copy inverter delay = {best[0][2]/fo4:.3f}")
print(f"other wire with equal m/r: l = {twin[0]:.1f} um, T = {twin[2]:.3f} ps")
print(f"wide wire, same l and h: RC {wide_rc:.3f} ps, RLC {wide_same:.3f} ps")
print(f"[thick] {thick_w:.0f} x {thick_t:.0f} nm, {thick_rho} microohm cm, "
      f"c = {thick_c} fF/um, m/r = {thick_m/thick_wire[0]:.2f} ps")
for n, s in zip((30, 45), strong):
    print(f"  RLC optimum, {n} sections: l = {s[0]:.0f} um, "
          f"h = {s[1]:.0f}, T = {s[2]:.2f} ps")
print("neglected effects, dense wire, design frozen:")
print(f"  ladder delay, step input {step50:.3f} ps")
print(f"  ladder delay, {ramp:.1f} ps input ramp {ramp_delay:.3f} ps")
print(f"  neighbours switch oppositely (coupling share {coupling}): "
      f"{cross:.2f} ps")
print(f"  {heating:.0f} K hotter wire (slope {slope} microohm cm/K): "
      f"{hot:.2f} ps")
print(f"  via stacks of {via*1e3:.0f} Ohm at both ends add {via_add:.2f} ps")
print(f"wide wire, RC only: edge 10-90% {edge:.1f} ps, frequency {freq/1e9:.1f} GHz")
print(f"  skin depth {skin:.0f} nm, half thickness {thick[1]/2:.0f} nm")
print("verified")
```

It prints:

```
unit inverter: R0 = 15.0 kOhm, C0 = 0.10 fF, Cp = 0.10 fF
R0*C0 = 1.50 ps; p = 1.00; a = 0.7, b = 0.4
ln 2 = 0.6931; bare line: ladder 0.3787, leading mode 0.3788
inverter driving four copies: 5.25 ps
[dense] 40 x 80 nm, resistivity 4.0 microohm cm
  r = 12.5000 Ohm/um, c = 0.20 fF/um
  optimum l = 45.8 um, h = 49.0
  R0/h = 306.2 Ohm, h*C0 = 4.90 fF
  r*l = 572.8 Ohm, c*l = 9.17 fF
  x = h*r*l = 28.06 kOhm, y = c*l/h = 0.1871 fF
  repeater self 2.100 ps, wire self 2.100 ps
  cross terms 1.964 ps and 1.964 ps
  segment delay T* = 8.129 ps; per length 177.4 ps/mm
  2 mm line: ideal count 43.64, whole count 44
  2 mm line: total 354.8 ps, per segment 8.063 ps
  2 mm line, one driver of size h: 4173.6 ps
  RC ladder optimum: l = 47.3 um, h = 46.5, T = 8.701 ps
  size fixed at 49.0: segment delay 8.13 ps
  external inductance m = 0.1669 pH/um, m/r = 0.0134 ps
  RLC ladder optimum: l = 47.3 um, h = 46.5, T = 8.698 ps
[wide] 400 x 800 nm, resistivity 2.2 microohm cm
  r = 0.0688 Ohm/um, c = 0.25 fF/um
  optimum l = 552.7 um, h = 738.5
  R0/h = 20.3 Ohm, h*C0 = 73.85 fF
  r*l = 38.0 Ohm, c*l = 138.17 fF
  x = h*r*l = 28.06 kOhm, y = c*l/h = 0.1871 fF
  repeater self 2.100 ps, wire self 2.100 ps
  cross terms 1.964 ps and 1.964 ps
  segment delay T* = 8.129 ps; per length 14.7 ps/mm
  2 mm line: ideal count 3.62, whole count 4
  2 mm line: total 29.5 ps, per segment 7.373 ps
  2 mm line, one driver of size h: 43.8 ps
  RC ladder optimum: l = 570.4 um, h = 700.8, T = 8.700 ps
  size fixed at 49.0: segment delay 33.94 ps
  external inductance m = 0.1335 pH/um, m/r = 1.9421 ps
  RLC ladder optimum: l = 537.7 um, h = 600.4, T = 8.157 ps
T* / four-copy inverter delay = 1.548
other wire with equal m/r: l = 400.8 um, T = 8.157 ps
wide wire, same l and h: RC 8.439 ps, RLC 8.471 ps
[thick] 900 x 1800 nm, 2.2 microohm cm, c = 0.25 fF/um, m/r = 9.83 ps
  RLC optimum, 30 sections: l = 1952 um, h = 737, T = 15.27 ps
  RLC optimum, 45 sections: l = 1942 um, h = 744, T = 15.22 ps
neglected effects, dense wire, design frozen:
  ladder delay, step input 8.439 ps
  ladder delay, 26.2 ps input ramp 10.277 ps
  neighbours switch oppositely (coupling share 0.6): 10.57 ps
  80 K hotter wire (slope 0.0066 microohm cm/K): 8.67 ps
  via stacks of 50 Ohm at both ends add 0.66 ps
wide wire, RC only: edge 10-90% 21.0 ps, frequency 16.7 GHz
  skin depth 578 nm, half thickness 400 nm
verified
```
